**Ballistic contact resistivity of one isotropic valley**

At zero temperature and unit transmission, the resistance–area product between reservoirs is ρ = (h/2e²)·4π/k_F², with k_F = (3π²n)^(1/3) the Fermi wave vector and n the electron density. The program finds that ρ = 1e-10 Ω cm² needs n = 2.2e21 cm⁻³, or 7.8e20 cm⁻³ if only the half of the drop at one interface is counted. It asserts that explicit counts of states and channels, and the current computed for a parabolic and a nonparabolic band, agree with the formula within stated tolerances. It also asserts the half-drop rule, the leading temperature correction, flux conservation, the closed forms for a rectangular barrier and a velocity step, the Poisson residual and the mesh convergence. For rough In2O3 parameters, the temperature correction at 300 K is 0.013 %. Trial band edges at the interface, from −0.4 to +0.4 eV relative to the Fermi level, raise ρ at the required density to between 2.0e-10 and 3.5e-10 Ω cm². The Fermi sphere then reaches 92 % of the distance to the nearest zone face, so the isotropic valley is a strained assumption at this density.

## Numerical check

```python
"""Ballistic limit of contact resistivity for one isotropic valley.

Result under test: at zero temperature and unit transmission,
    rho = (h / 2e^2) * 4 pi / kF^2,   kF = (3 pi^2 n)^(1/3),
so rho = 1e-10 ohm cm^2 needs n of roughly 2e21 per cm^3.
rho: resistance times area between reservoirs; n: electron density;
kF: Fermi wave vector; EF: Fermi energy above the bulk band edge.
Internal units: nm, eV, ohm nm^2; 1 nm^-3 equals 1e21 cm^-3.
The second part sizes temperature, band bending and velocity mismatch
for rough In2O3 parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
OHM_CM2 = 1e14                      # ohm nm^2 in one ohm cm^2
PER_CM3 = 1e21                      # cm^-3 in one nm^-3
hbar_eVs = const.hbar / const.e
spin_pair_resistance = const.h / (2 * const.e**2)
hbar2_over_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2


def fermi_wavevector(n):
    return (3 * pi**2 * n) ** (1 / 3)


def ballistic_rho(n):
    return spin_pair_resistance * 4 * pi / fermi_wavevector(n) ** 2


def density_for(rho):
    return (4 * pi * spin_pair_resistance / rho) ** 1.5 / (3 * pi**2)


# ---- rough inputs ----
rho_target = 1e-10 * OHM_CM2
mass = 0.3                          # electron masses, heavily doped In2O3
eps_r = 9.0
lattice_a = 1.01                    # nm, body-centred cubic
n_practical = 1.0                   # nm^-3
k_metal = 12.0                      # nm^-1, model free-electron metal
temperature = 300.0                 # K
band_edge_offsets = (-0.4, 0.0, 0.4)  # eV, interface edge minus Fermi level

n_target = density_for(rho_target)
kF = fermi_wavevector(n_target)
EF = hbar2_over_2m * kF**2 / mass

# ---- count states in a box and modes through an area ----
box = 30.0
reach = int(kF * box / (2 * pi)) + 2
i = np.arange(-reach, reach + 1) * 2 * pi / box
k2_box = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
n_counted = 2 * np.count_nonzero(k2_box < kF**2) / box**3
assert abs(n_counted / n_target - 1) < 0.01   # finite-box surface error

side = 100.0
reach = int(kF * side / (2 * pi)) + 2
j = np.arange(-reach, reach + 1) * 2 * pi / side
modes = np.count_nonzero(j[:, None]**2 + j[None, :]**2 < kF**2)
rho_counted = spin_pair_resistance * side**2 / modes
assert abs(rho_counted / rho_target - 1) < 0.005


# ---- current from the definition, for two different dispersions ----
def parabolic(k):
    return hbar2_over_2m * k**2 / mass


def nonparabolic(k, alpha=0.5):
    return (np.sqrt(1 + 4 * alpha * parabolic(k)) - 1) / (2 * alpha)


def rho_from_current(energy, bias=1e-3):
    k_top = brentq(lambda k: energy(k) - energy(kF) - bias, kF, 1.1 * kF)
    step = 1e-4

    def speed(k):
        return (energy(k + step) - energy(k - step)) / (2 * step * hbar_eVs)

    radial = quad(lambda k: k**2 * speed(k), kF, k_top)[0]
    angular = 2 * pi * quad(lambda t: np.cos(t) * np.sin(t), 0, pi / 2)[0]
    current = const.e * 2 / (2 * pi)**3 * angular * radial
    return bias / current


rho_par = rho_from_current(parabolic)
rho_non = rho_from_current(nonparabolic)
for value in (rho_par, rho_non):
    assert abs(value / rho_target - 1) < 2e-3   # finite bias of 1 mV

# ---- local potential midway between the reservoirs ----
delta = 1e-3
k_forward = np.sqrt((EF + delta) * mass / hbar2_over_2m)
n_mixed = (k_forward**3 + kF**3) / (6 * pi**2)
local_share = (parabolic(fermi_wavevector(n_mixed)) - EF) / delta
assert abs(local_share - 0.5) < 1e-3
n_half_drop = density_for(rho_target / (1 - local_share))

# ---- temperature at fixed density, energies in units of EF ----
kT = const.k * temperature / const.e
t = kT / EF
top = 1 + 40 * t
opts = dict(epsabs=1e-12, epsrel=1e-12, limit=300)


def filling(mu):
    return quad(lambda k: 3 * k**2 * expit((mu - k**2) / t),
                0, np.sqrt(top), points=[1.0], **opts)[0]


mu = brentq(lambda m: filling(m) - 1, 0.9, 1.1, xtol=1e-13)


def thermal_mode_weight(e):
    f = expit((mu - e) / t)
    return e * f * (1 - f) / t


mode_ratio = quad(thermal_mode_weight, max(0, 1 - 40 * t), top,
                  points=[1.0], **opts)[0]
thermal_rise = 1 / mode_ratio - 1
assert abs(thermal_rise / (pi**2 / 12 * t**2) - 1) < 0.02


# ---- transmission through a sliced potential, all angles at once ----
def transmit(q2, width, k_in, m_in, k_out, m_out):
    """q2[slice, angle]: squared normal wave vector, metal side first."""
    psi = np.ones(q2.shape[1], complex)
    slope = 1j * k_out / m_out * psi            # derivative over mass
    for row in q2:
        q = np.sqrt(row + 0j)
        c, s = np.cos(q * width), np.sin(q * width)
        psi, slope = (psi * c - m_in * slope * s / q,
                      slope * c + psi * q * s / m_in)
    incident = (psi + m_in * slope / (1j * k_in)) / 2
    reflected = (psi - m_in * slope / (1j * k_in)) / 2
    T = (k_out / m_out) / (k_in / m_in) / abs(incident)**2
    R = abs(reflected / incident)**2
    assert np.max(abs(T + R - 1)) < 1e-7
    return T


# rectangular barrier against its closed form
k_test, kappa, thick = np.array([1.0, 2.5]), 1.7, 0.8
T_num = transmit(np.full((50, 2), -kappa**2), thick / 50,
                 k_test, mass, k_test, mass)
T_ref = 1 / (1 + ((k_test**2 + kappa**2) * np.sinh(kappa * thick)
                  / (2 * k_test * kappa))**2)
assert np.allclose(T_num, T_ref, rtol=1e-9)


def screened_edge(n, offset, slices):
    """Band-edge rise U at slice centres, with Thomas-Fermi screening."""
    ef = parabolic(fermi_wavevector(n))
    strength = const.e / const.epsilon_0 * 1e9 * n / eps_r   # eV/nm^2
    screening = np.sqrt(2 * ef / (3 * strength))
    length = 10 * screening

    def fall(x, u):
        left = np.maximum(0, 1 - u / ef)
        first_integral = u - 0.4 * ef * (1 - left**2.5)
        return -np.sqrt(2 * strength * np.maximum(0, first_integral))

    width = length / slices
    x = (np.arange(slices) + 0.5) * width
    u = solve_ivp(fall, (0, length), [ef + offset], t_eval=x,
                  method="DOP853", rtol=1e-10, atol=1e-12).y[0]
    curvature = (u[2:] - 2 * u[1:-1] + u[:-2]) / width**2
    source = strength * (1 - np.maximum(0, 1 - u[1:-1] / ef)**1.5)
    assert np.max(abs(curvature - source)) < 0.01 * strength
    return u, width, screening


def mean_transmission(n, offset, slices=300, angles=60):
    """Average over modes; offset None means a flat band edge."""
    kf = fermi_wavevector(n)
    node, weight = np.polynomial.legendre.leggauss(angles)
    sin2 = (node + 1) / 2
    k_in = kf * np.sqrt(1 - sin2)
    k_out = np.sqrt(k_metal**2 - kf**2 * sin2)
    if offset is None:
        u, width = np.zeros(slices), 0.01
    else:
        u, width, _ = screened_edge(n, offset, slices)
    q2 = k_in[None, :]**2 - (u * mass / hbar2_over_2m)[:, None]
    T = transmit(q2, width, k_in, mass, k_out, 1.0)
    if offset is None:
        v1, v2 = k_in / mass, k_out
        assert np.allclose(T, 4 * v1 * v2 / (v1 + v2)**2, rtol=1e-7)
    return np.sum(weight * T) / 2


results = {}
largest_shift = 0.0
for n in (n_target, n_practical):
    flat = mean_transmission(n, None)
    bent = []
    for offset in band_edge_offsets:
        coarse = mean_transmission(n, offset)
        fine = mean_transmission(n, offset, 600, 120)
        largest_shift = max(largest_shift, abs(fine - coarse))
        bent.append(fine)
    assert 1 > flat > bent[0] > bent[1] > bent[2] > 0
    results[n] = (flat, bent)
assert largest_shift < 0.005

# ---- nearest zone face of the body-centred lattice ----
cell = lattice_a / 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
recip = 2 * pi * np.linalg.inv(cell).T
indices = np.array([(a, b, c) for a in range(-2, 3) for b in range(-2, 3)
                    for c in range(-2, 3) if (a, b, c) != (0, 0, 0)])
zone_face = np.min(np.linalg.norm(indices @ recip, axis=1)) / 2
electrons_per_cell = n_target * abs(np.linalg.det(cell))
assert kF < zone_face

# ---- output ----
print(f"h/(2e^2) = {spin_pair_resistance:.1f} ohm")
print(f"target resistivity = {rho_target / OHM_CM2:.1e} ohm cm2")
print(f"required kF = {kF:.3f} nm^-1")
print(f"required density = {n_target * PER_CM3:.3e} cm^-3")
print(f"density from box count = {n_counted * PER_CM3:.3e} cm^-3")
print(f"modes per spin in 100 nm x 100 nm = {modes}")
print(f"rho from mode count = {rho_counted / OHM_CM2:.4e} ohm cm2")
print(f"rho from current, parabolic = {rho_par / OHM_CM2:.4e} ohm cm2")
print(f"rho from current, nonparabolic = {rho_non / OHM_CM2:.4e} ohm cm2")
print(f"local potential share = {local_share:.4f}")
print(f"density if half drop counted = {n_half_drop * PER_CM3:.2e} cm^-3")
print(f"In2O3 rough mass = {mass} electron masses")
print(f"In2O3 rough relative permittivity = {eps_r}")
print(f"In2O3 rough lattice constant = {lattice_a} nm")
print(f"model metal Fermi wave vector = {k_metal} nm^-1")
print(f"EF at required density = {EF:.2f} eV")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"thermal rise of rho, fixed density = {100 * thermal_rise:.4f} %")
print(f"nearest zone face = {zone_face:.2f} nm^-1")
print(f"kF / zone face = {kF / zone_face:.2f}")
print(f"electrons per primitive cell = {electrons_per_cell:.2f}")
for n in (n_target, n_practical):
    flat, bent = results[n]
    rho_n = ballistic_rho(n) / OHM_CM2
    screening = screened_edge(n, 0.0, 300)[2]
    print(f"-- density {n * PER_CM3:.2e} cm^-3 --")
    print(f"ballistic rho = {rho_n:.2e} ohm cm2")
    print(f"EF = {parabolic(fermi_wavevector(n)):.2f} eV")
    print(f"screening length = {screening:.2f} nm")
    print(f"flat edge: mean T = {flat:.3f}, rho = {rho_n / flat:.2e} ohm cm2")
    for offset, T in zip(band_edge_offsets, bent):
        print(f"edge {offset:+.1f} eV: mean T = {T:.3f}, "
              f"rho = {rho_n / T:.2e} ohm cm2")
print(f"largest mean T shift on mesh doubling = {largest_shift:.1e}")
print("done: every assertion held")
```

Printed output:

```
h/(2e^2) = 12906.4 ohm
target resistivity = 1.0e-10 ohm cm2
required kF = 4.027 nm^-1
required density = 2.206e+21 cm^-3
density from box count = 2.201e+21 cm^-3
modes per spin in 100 nm x 100 nm = 12917
rho from mode count = 9.9918e-11 ohm cm2
rho from current, parabolic = 9.9976e-11 ohm cm2
rho from current, nonparabolic = 9.9945e-11 ohm cm2
local potential share = 0.5000
density if half drop counted = 7.80e+20 cm^-3
In2O3 rough mass = 0.3 electron masses
In2O3 rough relative permittivity = 9.0
In2O3 rough lattice constant = 1.01 nm
model metal Fermi wave vector = 12.0 nm^-1
EF at required density = 2.06 eV
kT at 300 K = 0.0259 eV
thermal rise of rho, fixed density = 0.0130 %
nearest zone face = 4.40 nm^-1
kF / zone face = 0.92
electrons per primitive cell = 1.14
-- density 2.21e+21 cm^-3 --
ballistic rho = 1.00e-10 ohm cm2
EF = 2.06 eV
screening length = 0.56 nm
flat edge: mean T = 0.934, rho = 1.07e-10 ohm cm2
edge -0.4 eV: mean T = 0.507, rho = 1.97e-10 ohm cm2
edge +0.0 eV: mean T = 0.393, rho = 2.55e-10 ohm cm2
edge +0.4 eV: mean T = 0.287, rho = 3.49e-10 ohm cm2
-- density 1.00e+21 cm^-3 --
ballistic rho = 1.69e-10 ohm cm2
EF = 1.22 eV
screening length = 0.63 nm
flat edge: mean T = 0.883, rho = 1.92e-10 ohm cm2
edge -0.4 eV: mean T = 0.553, rho = 3.06e-10 ohm cm2
edge +0.0 eV: mean T = 0.382, rho = 4.43e-10 ohm cm2
edge +0.4 eV: mean T = 0.232, rho = 7.29e-10 ohm cm2
largest mean T shift on mesh doubling = 1.5e-05
done: every assertion held
```
